# The Sham-Schlüter equation and the exchange-only optimized effective potential: verification in Python

```python
# Sham-Schlueter equation (SSE) and the exchange-only OEP, closed shell, T = 0.
# Under test, with z = mu + i*xi, mu in both gaps, Gs = (z-hs)^-1, G = (z-hH-Sigma)^-1:
#  full SSE:   n - ns = 2 Int dxi/2pi [Gs (Sigma - vxc) G](r,r) = 0
#  linearized: G -> Gs, Sigma -> -w*gamma_s gives
#   R(r) = 2 sum_ia phi_a phi_i* <a|Sigma_x - vx|i>/(e_i - e_a) + c.c. = dE/dvs(r),
#   E = Hartree-Fock energy expression on orbitals of the local potential vs.
# gamma: density matrix per spin, n = 2 diag(gamma), w: interaction, chi = dn/dvs.
# Model: hard-wall wire on a lattice, uniform field, softened Coulomb law, coupling lam.
# Energies in eV, lengths in nm.
import numpy as np
import scipy.sparse as sp
from scipy import constants as K
from scipy.linalg import null_space
from types import SimpleNamespace

kin = K.hbar**2 / (2 * K.m_e) / K.e * 1e18      # eV nm^2
coul = K.e / (4 * np.pi * K.epsilon_0) * 1e9    # eV nm
length, soft, field = 0.5, 0.1, 10.0            # nm, nm, V/nm
tq, wq = np.polynomial.legendre.leggauss(80)
xi, wxi = 25.0 * (1 + tq) / (1 - tq), wq * 50.0 / (1 - tq)**2

def model(M, lam=1.0):
    h = length / (M + 1); x = h * np.arange(1, M + 1); t = kin / h**2
    T = 2 * t * np.eye(M) - t * (np.eye(M, k=1) + np.eye(M, k=-1))
    w = lam * coul / np.sqrt((x[:, None] - x[None, :])**2 + soft**2)
    return SimpleNamespace(M=M, h=h, x=x, t=t, T=T, v=field * (x - length / 2), w=w,
                           B=null_space(np.ones((1, M))))

def axis(f):   # Int dxi/2pi over the whole line when f(z*) = f(z)*
    return np.tensordot(wxi, f.real, axes=1) / np.pi
def resolvent(hm, mu, sign=1):
    return np.linalg.inv((mu + sign * 1j * xi)[:, None, None] * np.eye(len(hm)) - hm)
def sandwich(Ga, D, Gb):
    return 2 * axis(np.einsum('qik,qki->qi', Ga @ D, Gb))
def chi_axis(Gs):
    return 2 * axis(Gs * Gs.transpose(0, 2, 1))
def midgap(hm, no):
    ev = np.linalg.eigvalsh(hm); return 0.5 * (ev[no - 1] + ev[no])
def projector(hm, no):
    C = np.linalg.eigh(hm)[1][:, :no]; return C @ C.T
def gam(m, vs, no): return projector(m.T + np.diag(vs), no)
def energy(m, ga, gb):
    n = np.diag(ga) + np.diag(gb)
    return (np.sum((ga + gb) * m.T) + n @ m.v + 0.5 * n @ m.w @ n
            - 0.5 * np.sum(m.w * (ga**2 + gb**2)))
def E_of_vs(m, vs, no):
    g = gam(m, vs, no); return energy(m, g, g)
def trial(m, no):
    return m.v + (1 - 0.5 / no) * m.w @ (2 * np.diag(gam(m, m.v, no)))
def on_complement(m, A, b): return m.B @ np.linalg.solve(m.B.T @ A @ m.B, m.B.T @ b)
def cap(s): return s * min(1.0, 2.0 / max(np.abs(s).max(), 1e-300))
def spread(d): return d.max() - d.min()
def rms(d, n):
    d = d - n @ d / n.sum(); return np.sqrt(n @ d**2 / n.sum())
def fd_grad(f, u, dirs, d=0.05):
    return np.array([(8 * (f(u + d * e) - f(u - d * e)) - f(u + 2 * d * e)
                      + f(u - 2 * d * e)) / (12 * d) for e in dirs])

def linear_sse(m, no):   # each step takes density and vx from Green's functions by quadrature
    vs = trial(m, no)
    for _ in range(500):
        hs = m.T + np.diag(vs); Gs = resolvent(hs, midgap(hs, no))
        g = 0.5 * np.eye(m.M) + axis(Gs)
        vx = on_complement(m, chi_axis(Gs), sandwich(Gs, -m.w * g, Gs))
        step = m.v + m.w @ (2 * np.diag(g)) + vx - vs; step -= step.mean()
        if np.abs(step).max() < 1e-9:
            vs = vs + step; g = gam(m, vs, no); n = 2 * np.diag(g)
            return vs, vs - m.v - m.w @ n, g, n
        vs = vs + 0.4 * step
    raise AssertionError("linearized SSE not converged")

def full_sse(m, no, vH, Sigma, G, mu):
    vxc = -vH / (2 * no)
    for _ in range(80):
        vxc = vxc + mu - midgap(m.T + np.diag(m.v + vH + vxc), no)
        Gs = resolvent(m.T + np.diag(m.v + vH + vxc), mu)
        step = on_complement(m, chi_axis(Gs), sandwich(Gs, Sigma - np.diag(vxc), G))
        if np.abs(step).max() < 1e-9: return vxc
        vxc = vxc + cap(step)
    raise AssertionError("full SSE not converged")

def fd_chi(m, vs, no, d=1e-3):
    dens = lambda u: 2 * np.diag(gam(m, u, no))
    return np.array([(dens(vs + d * e) - dens(vs - d * e)) / (2 * d) for e in np.eye(m.M)]).T

def invert_density(m, no, n):   # orbitals and finite differences only
    vs = m.v + (1 - 0.5 / no) * m.w @ n
    for _ in range(80):
        step = on_complement(m, fd_chi(m, vs, no), n - 2 * np.diag(gam(m, vs, no)))
        vs = vs + cap(step)
        if np.abs(step).max() < 1e-9: return vs
    raise AssertionError("inversion not converged")

def rhf(m, no):
    fock = lambda g: m.T + np.diag(m.v + m.w @ (2 * np.diag(g))) - m.w * g
    g = gam(m, trial(m, no), no)
    for _ in range(2000):
        new = projector(fock(g), no)
        if np.abs(new - g).max() < 1e-12: return new, fock(new)
        g = g + 0.4 * (new - g)
    raise AssertionError("RHF not converged")

print(f"hbar^2/2m = {kin:.6f} eV nm^2, e^2/(4 pi eps0) = {coul:.6f} eV nm")
print(f"L = {length} nm, a = {soft} nm, F = {field} V/nm, w(0) = {coul/soft:.4f} eV")

# complex Hermitian case: axis integral against the occupied-empty sum
rng = np.random.default_rng(1)
U = np.linalg.qr(rng.normal(size=(6, 6)) + 1j * rng.normal(size=(6, 6)))[0]
ev = np.array([-9., -4., -2., 3., 7., 15.]); hc = U @ np.diag(ev) @ U.conj().T
D = rng.normal(size=(6, 6)) + 1j * rng.normal(size=(6, 6)); D = D + D.conj().T
quad = sum(wxi @ np.einsum('qik,qki->qi', resolvent(hc, .5, s) @ D, resolvent(hc, .5, s))
           for s in (1, -1)) / (2 * np.pi)
Dm = U.conj().T @ D @ U
pairs = sum(U[:, a] * Dm[a, i] * U[:, i].conj() / (ev[i] - ev[a])
            for i in range(3) for a in range(3, 6))
assert np.abs(quad - 2 * pairs.real).max() < 1e-10
print(f"complex case, quadrature - pair sum: {np.abs(quad-2*pairs.real).max():.1e}")

# exact diagonalization: 6 sites, 2 up + 2 down electrons
Ms, no = 6, 2
states = np.arange(4**Ms); bits = (states[:, None] >> np.arange(2 * Ms)) & 1
cop = []
for p in range(2 * Ms):
    src = states[bits[:, p] == 1]; sgn = 1.0 - 2.0 * (bits[src, :p].sum(1) % 2)
    cop.append(sp.csr_matrix((sgn, (src ^ (1 << p), src)), shape=(4**Ms, 4**Ms)))
nsite = (bits[:, :Ms] + bits[:, Ms:]).astype(float)
def sector(m, nu, nd):
    Hd = nsite @ m.v + 0.5 * np.sum((nsite @ m.w) * nsite, 1) - 0.5 * nsite @ np.diag(m.w)
    H = sp.diags(Hd).tocsr()
    for i in range(Ms):
        for j in range(max(0, i - 1), min(Ms, i + 2)):
            H = H + m.T[i, j] * (cop[i].T @ cop[j] + cop[i + Ms].T @ cop[j + Ms])
    idx = states[(bits[:, :Ms].sum(1) == nu) & (bits[:, Ms:].sum(1) == nd)]
    E, V = np.linalg.eigh(H.tocsr()[idx][:, idx].toarray()); return idx, E, V
s = model(Ms)
idx, E0, V0 = sector(s, 2, 2); psi = np.zeros(4**Ms); psi[idx] = V0[:, 0]
ip, Ep, Vp = sector(s, 3, 2); im, Em, Vm = sector(s, 1, 2)
amp = np.hstack([np.array([Vp.T @ (cop[i].T @ psi)[ip] for i in range(Ms)]),
                 np.array([Vm.T @ (cop[i] @ psi)[im] for i in range(Ms)])])
pole = np.concatenate([Ep - E0[0], E0[0] - Em])
add, rem = Ep[0] - E0[0], E0[0] - Em[0]; mu = 0.5 * (add + rem)
assert E0[1] - E0[0] > 0.05 and add - rem > 1.0
lehmann = lambda z: np.array([(amp / (zz - pole)) @ amp.T for zz in z])
n_ex = psi**2 @ nsite; vH = s.w @ n_ex; hH = s.T + np.diag(s.v + vH)
g_ex = np.array([[(cop[j] @ psi) @ (cop[i] @ psi) for j in range(Ms)] for i in range(Ms)])
sig = lambda z: z[:, None, None] * np.eye(Ms) - hH - np.linalg.inv(lehmann(z))
G = lehmann(mu + 1j * xi); Sigma = sig(mu + 1j * xi)
assert np.abs(0.5 * np.eye(Ms) + axis(G) - g_ex).max() < 1e-10
assert np.abs(2 * np.diag(g_ex) - n_ex).max() < 1e-10
tail = np.abs(sig(np.array([mu + 1e5j]))[0].real + s.w * g_ex).max()
dyn = np.abs(sig(np.array([mu + 10j]))[0].imag).max()
assert tail < 1e-6 and dyn > 1e-3
vxc = full_sse(s, no, vH, Sigma, G, mu)
dev = spread(vxc - (invert_density(s, no, n_ex) - s.v - vH)); assert dev < 1e-7
es = np.linalg.eigvalsh(s.T + np.diag(s.v + vH + vxc)); ksgap = es[2] - es[1]
def shifted(c):
    return sandwich(resolvent(hH + np.diag(vxc + c), mu), Sigma - np.diag(vxc + c), G)
c_in, c_out = 0.25 * ksgap, mu - 0.5 * (es[0] + es[1])
assert np.abs(shifted(c_in)).max() < 1e-9 and np.abs(shifted(-c_in)).max() < 1e-9
assert abs(shifted(c_out).sum() - 2) < 1e-9
print(f"6 sites: h = {s.h:.5f} nm, hopping = {s.t:.4f} eV, E0 = {E0[0]:.5f} eV")
print(f"E(N)-E(N-1) = {rem:.4f} eV, E(N+1)-E(N) = {add:.4f} eV, mu = {mu:.4f} eV")
print(f"fundamental gap = {add-rem:.4f} eV, Kohn-Sham gap = {ksgap:.4f} eV")
print("site occupations:", " ".join(f"{a:.4f}" for a in n_ex))
print("vxc - mean from SSE (eV):", " ".join(f"{a:.4f}" for a in vxc - vxc.mean()))
print(f"spread of SSE root - inversion: {dev:.1e} eV")
print(f"max|Re Sigma(xi=1e5 eV) + w gamma| = {tail:.1e} eV; max|Im Sigma(10 eV)| = {dyn:.4f} eV")
print(f"shift {c_in:.4f} eV: max residual {np.abs(shifted(c_in)).max():.1e}")
print(f"shift {c_out:.4f} eV: trace of residual {shifted(c_out).sum():.8f}")

# 24 sites: identities at a potential that is not the OEP
m = model(24); I = np.eye(m.M); vt = trial(m, no); ht = m.T + np.diag(vt)
e, C = np.linalg.eigh(ht); g = C[:, :no] @ C[:, :no].T
Dt = -m.w * g - np.diag(vt - m.v - m.w @ (2 * np.diag(g)))
Gs = resolvent(ht, midgap(ht, no)); R = sandwich(Gs, Dt, Gs); chi = chi_axis(Gs)
gradE = fd_grad(lambda u: E_of_vs(m, u, no), vt, I)
gradX = fd_grad(lambda u: -np.sum(m.w * gam(m, u, no)**2), vt, I)
Rpair = sum(4 * C[:, i] * C[:, a] * (C[:, a] @ Dt @ C[:, i]) / (e[i] - e[a])
            for i in range(no) for a in range(no, m.M))
Rshift = sum(-4 * C[:, i] * (np.linalg.pinv(ht - e[i] * I, rcond=1e-8) @
             (Dt @ C[:, i] - (C[:, i] @ Dt @ C[:, i]) * C[:, i])) for i in range(no))
assert np.abs(R).max() > 1e-4
assert np.abs(R - gradE).max() < 1e-8 and np.abs(R - Rpair).max() < 1e-10
assert np.abs(R - Rshift).max() < 1e-10
assert np.abs(sandwich(Gs, -m.w * g, Gs) - gradX).max() < 1e-8
assert np.abs(chi - fd_chi(m, vt, no)).max() < 1e-8 and np.abs(chi.sum(1)).max() < 1e-11
chiev = np.linalg.eigvalsh(m.B.T @ chi @ m.B); assert chiev.max() < 0
print(f"24 sites: h = {m.h:.4f} nm, hopping = {m.t:.3f} eV")
print(f"trial potential: max|R| = {np.abs(R).max():.5f}, max|R - dE/dvs| = {np.abs(R-gradE).max():.1e}")
print(f"chi eigenvalues off the constant: {chiev.min():.3e} to {chiev.max():.3e} 1/eV")

# root of the linearized SSE against direct minimization of E over local potentials
vs, vx, g, n = linear_sse(m, no)
f = lambda u: E_of_vs(m, u, no); vmin = vt.copy(); d = 0.1; dirs = m.B.T
for _ in range(10):
    Hs = np.zeros((m.M - 1, m.M - 1))
    for i in range(m.M - 1):
        for j in range(i + 1):
            a, b = d * dirs[i], d * dirs[j]
            Hs[i, j] = Hs[j, i] = (f(vmin + a + b) - f(vmin + a - b) - f(vmin - a + b)
                                   + f(vmin - a - b)) / (4 * d * d)
    hv, hU = np.linalg.eigh(Hs)
    vmin = vmin + cap(-m.B @ hU @ ((hU.T @ fd_grad(f, vmin, dirs)) / np.abs(hv)))
assert hv.min() > 0 and spread(vmin - vs) < 1e-5
print(f"spread of SSE root - minimizer: {spread(vmin-vs):.1e} eV; min Hessian {hv.min():.3e} 1/eV")

gH, F = rhf(m, no); nH = 2 * np.diag(gH); muH = midgap(F, no)
vxH = full_sse(m, no, m.w @ nH, -m.w * gH, resolvent(F, muH), muH)
vinv = invert_density(m, no, nH)
devH = spread(vxH - (vinv - m.v - m.w @ nH)); assert devH < 1e-6
EH, EO, EI = energy(m, gH, gH), energy(m, g, g), E_of_vs(m, vinv, no)
assert EH < EO < EI < f(vt) and rms(vx - vxH, n) > 1e-5
e, C = np.linalg.eigh(m.T + np.diag(vs)); Hm = C[:, no - 1]
c = Hm @ (-m.w * g) @ Hm - Hm**2 @ vx; vx, e = vx + c, e + c
koop = EO - energy(m, g - np.outer(Hm, Hm), g); assert abs(e[no - 1] - koop) < 1e-9
eF = np.linalg.eigvalsh(F); vxH = vxH + n @ (vx - vxH) / n.sum()
print(f"spread of full Fock SSE - inversion of n_HF: {devH:.1e} eV")
print(f"E_HF = {EH:.6f} eV, E_OEP = {EO:.6f} eV = {EO*K.e:.6e} J")
print(f"E[trial] = {f(vt):.6f} eV, E_x(OEP) = {-np.sum(m.w*g**2):.6f} eV")
print(f"E_OEP - E_HF = {EO-EH:.4e} eV = {(EO-EH)*K.e:.4e} J")
print(f"E[HF-density potential] - E_OEP = {EI-EO:.4e} eV")
print(f"OEP levels (HOMO gauge): {e[0]:.4f} {e[1]:.4f} {e[2]:.4f} eV, gap {e[2]-e[1]:.4f} eV")
print(f"HF levels: {eF[0]:.4f} {eF[1]:.4f} {eF[2]:.4f} eV, gap {eF[2]-eF[1]:.4f} eV")
print(f"frozen-orbital E(N)-E(N-1) = {koop:.4f} eV")
print(f"rms vx_OEP = {rms(vx,n):.4f} eV, rms(vx_OEP - vx_HFdens) = {rms(vx-vxH,n):.4e} eV")
print(f"Int|n_OEP - n_HF| dx = {np.abs(n-nH).sum():.4e}")
print("x (nm), n_OEP (1/nm), n_HF (1/nm), vx_OEP (eV), vx_HFdens (eV)")
for k in (2, 6, 10, 13, 17, 21):
    print(f"{m.x[k]:.2f} {n[k]/m.h:.4f} {nH[k]/m.h:.4f} {vx[k]:.4f} {vxH[k]:.4f}")

# two-electron singlet
_, vx2, g2, n2 = linear_sse(m, 1); gH2, _ = rhf(m, 1)
d2, dE2 = spread(vx2 + 0.5 * m.w @ n2), energy(m, g2, g2) - energy(m, gH2, gH2)
assert d2 < 1e-6 and abs(dE2) < 1e-9
print(f"N=2: spread of vx + vH/2 = {d2:.1e} eV, E_OEP - E_HF = {dE2:.1e} eV")

# order in the coupling constant of what the linearization drops
rows = []
for lam in (0.02, 0.01):
    q = model(24, lam); _, a, ga, na = linear_sse(q, no); gb, _ = rhf(q, no)
    nb = 2 * np.diag(gb); b = invert_density(q, no, nb) - q.v - q.w @ nb
    r = model(Ms, lam); ix, _, Vx = sector(r, 2, 2); nx = Vx[:, 0]**2 @ nsite[ix]
    exact = invert_density(r, no, nx) - r.v - r.w @ nx
    rows.append([rms(a, na), rms(a - b, na), np.abs(na - nb).sum(),
                 energy(q, ga, ga) - energy(q, gb, gb),
                 rms(exact - linear_sse(r, no)[1], nx)])
names = ["rms vx_OEP (eV)", "rms vx_OEP - vx_HFdens (eV)", "Int|n_OEP - n_HF| dx",
         "E_OEP - E_HF (eV)", "rms vxc_exact - vx_OEP, 6 sites (eV)"]
print("quantity at lam = 0.02, at lam = 0.01, exponent")
for nm, a, b, order in zip(names, rows[0], rows[1], (1, 2, 2, 2, 2)):
    expo = np.log2(a / b)
    assert abs(expo - order) < 0.1   # next order shifts the exponent by O(lam)
    print(f"{nm}: {a:.4e} {b:.4e} {expo:.3f}")
print("done: every assertion held")
```

Printed output:

```
hbar^2/2m = 0.038100 eV nm^2, e^2/(4 pi eps0) = 1.439965 eV nm
L = 0.5 nm, a = 0.1 nm, F = 10.0 V/nm, w(0) = 14.3996 eV
complex case, quadrature - pair sum: 1.9e-16
6 sites: h = 0.07143 nm, hopping = 7.4676 eV, E0 = 63.90089 eV
E(N)-E(N-1) = 30.2116 eV, E(N+1)-E(N) = 44.3925 eV, mu = 37.3021 eV
fundamental gap = 14.1809 eV, Kohn-Sham gap = 6.2357 eV
site occupations: 0.8534 0.8253 0.3773 0.4630 0.8275 0.6534
vxc - mean from SSE (eV): -0.2905 -0.6947 1.4178 0.4689 -0.8379 -0.0636
spread of SSE root - inversion: 2.6e-13 eV
max|Re Sigma(xi=1e5 eV) + w gamma| = 3.0e-08 eV; max|Im Sigma(10 eV)| = 0.3203 eV
shift 1.5589 eV: max residual 4.4e-15
shift 4.3751 eV: trace of residual 2.00000000
24 sites: h = 0.0200 nm, hopping = 95.250 eV
trial potential: max|R| = 0.02503, max|R - dE/dvs| = 2.8e-12
chi eigenvalues off the constant: -2.583e-02 to -2.409e-04 1/eV
spread of SSE root - minimizer: 4.8e-09 eV; min Hessian 2.022e-04 1/eV
spread of full Fock SSE - inversion of n_HF: 6.2e-11 eV
E_HF = 65.264315 eV, E_OEP = 65.287702 eV = 1.046024e-17 J
E[trial] = 65.375919 eV, E_x(OEP) = -23.938469 eV
E_OEP - E_HF = 2.3387e-02 eV = 3.7470e-21 J
E[HF-density potential] - E_OEP = 4.2839e-05 eV
OEP levels (HOMO gauge): 27.7367 30.4261 38.3720 eV, gap 7.9458 eV
HF levels: 26.6523 30.3858 46.4741 eV, gap 16.0883 eV
frozen-orbital E(N)-E(N-1) = 30.4261 eV
rms vx_OEP = 1.0077 eV, rms(vx_OEP - vx_HFdens) = 1.9853e-02 eV
Int|n_OEP - n_HF| dx = 3.8781e-03
x (nm), n_OEP (1/nm), n_HF (1/nm), vx_OEP (eV), vx_HFdens (eV)
0.06 8.9434 8.9425 -10.9653 -10.9680
0.14 12.5207 12.5074 -12.2662 -12.2383
0.22 5.1408 5.1566 -9.0969 -9.1295
0.28 6.1265 6.1413 -10.2868 -10.3360
0.36 12.3391 12.3255 -12.3589 -12.3435
0.44 6.7874 6.7885 -10.6426 -10.6524
N=2: spread of vx + vH/2 = 7.6e-11 eV, E_OEP - E_HF = 7.1e-15 eV
quantity at lam = 0.02, at lam = 0.01, exponent
rms vx_OEP (eV): 1.9254e-02 9.6230e-03 1.001
rms vx_OEP - vx_HFdens (eV): 8.4830e-06 2.1203e-06 2.000
Int|n_OEP - n_HF| dx: 1.3920e-06 3.4632e-07 2.007
E_OEP - E_HF (eV): 1.3128e-05 3.2884e-06 1.997
rms vxc_exact - vx_OEP, 6 sites (eV): 1.3844e-04 3.4704e-05 1.996
done: every assertion held
```
